\section*{Incomplete Ionization and the Blocking Charge of a SiC Junction Termination Extension}

\section{Definitions and conventions}

A junction termination extension (JTE) is a lightly doped p-type layer that surrounds the main junction of a power device and spreads the field at its edge. Consider a vertical slice through such a layer in 4H-SiC. The surface is at $x=0$, the junction with the n-type drift region at $x=t$. The layer contains electrically active aluminium acceptors of density $N_A$ and donors of density $N_D$; the drift region has the same donor density. All densities are uniform, and
\begin{equation}
N\equiv N_A-N_D
\end{equation}
is the net acceptor density. An acceptor is \emph{ionized} when it has released its hole and carries charge $-q$. The ionized fraction is $f$, the free-hole density is $p$, and the subscript 0 marks neutral material.

The potential $\phi$ is measured from neutral p-material at the anode, and $u=q\phi/kT$. It rises towards the drift region, so $F=d\phi/dx$ is the positive magnitude of the field. The surface field is taken as zero, which leaves out oxide charge for now. $Q$ is the magnitude of the negative charge per area in the layer. By Gauss's law $Q=\varepsilon F(t)$, with $\varepsilon$ the permittivity. $V$ is the total band bending across layer and drift region, that is, the reverse bias plus the built-in potential.

The numerical case is a termination of roughly 3~kV class with rough typical parameters: $N_A=2\times10^{17}$~cm$^{-3}$, $N_D=3\times10^{15}$~cm$^{-3}$, $t=500$~nm, acceptor energy $E_A=0.20$~eV above the valence band, relative permittivity 10, and $T=300$~K, where $kT/q=25.85$~mV.

\section{The belief and its appeal}

Aluminium is a rather deep acceptor in SiC. In the neutral layer only 11.8\,\% of the acceptors are ionized at room temperature, as computed below. The belief is that the blocking charge shrinks in the same way. If the fraction $f_0$ stayed frozen when the free holes left, the depleted layer would hold
\begin{equation}
Q_{\rm frozen}=q(f_0N_A-N_D)t=qp_0t ,
\end{equation}
where the last form follows from neutrality, $p_0+N_D=f_0N_A$. Here this is 0.1645~$\mu$C/cm$^2$, against
\begin{equation}
Q_{\rm full}=qNt=1.578~\mu\mathrm{C/cm^2}
\end{equation}
for full ionization.

The idea has good grounds. The conductance of the neutral layer is set by $p_0$ and the hole mobility, and an acceptor that has kept its hole is indeed neutral and ends no field lines. The doubtful step is to carry $f_0$ from neutral into depleted material, as if it belonged to the aluminium atom and the temperature alone.

\section{What sets the ionized fraction}

Measure energies from the valence-band edge. An ionized acceptor holds one electron more than a neutral one, at energy $E_A$, so with Fermi level $E_F$ its statistical weight is $e^{-(E_A-E_F)/kT}$. The neutral acceptor has four states, from the spin and the two upper valence bands. The small splitting of these bands is neglected, so each state has weight 1. Hence
\begin{equation}
f=\frac{e^{-(E_A-E_F)/kT}}{e^{-(E_A-E_F)/kT}+4}
=\frac{1}{1+4e^{(E_A-E_F)/kT}} .
\end{equation}
For non-degenerate holes $p=N_ve^{-E_F/kT}$, with $N_v$ the effective density of states. Replacing $e^{-E_F/kT}$ by $p/N_v$ gives
\begin{equation}
f=\frac{1}{1+p/p_1},\qquad p_1=\frac{N_v}{4}\,e^{-E_A/kT}. \label{f}
\end{equation}
The temperature fixes $p_1$, the hole density at which half the acceptors are ionized. The fraction itself depends on $p/p_1$.

The same law follows from rates, which shows that it survives under bias. An ionized acceptor captures holes at the rate $cp$, and a neutral one emits its hole at a rate $e$:
\begin{equation}
\frac{df}{dt'}=e(1-f)-cpf ,
\end{equation}
with $t'$ the time. In equilibrium the two terms cancel, so $e=cpf/(1-f)$. By \eqref{f}, $(1-f)/f=p/p_1$, and therefore $e=cp_1$. The steady state for any hole density, in equilibrium or not, is then again $f=p_1/(p_1+p)$. In neutral material emission is balanced by recapture. Where the free holes have been swept out, emission goes on without recapture, and the bound holes leave as well.

Exchange with the conduction band has been ignored. Capture of an electron would also ionize the acceptor. Emission of an electron would neutralize it, but for equal capture coefficients this is about $10^{-47}$ times as fast as hole emission, because the level lies so far below the conduction band.

\section{The neutral layer}

Insert \eqref{f} into the neutrality condition:
\begin{equation}
p_0+N_D=\frac{N_Ap_1}{p_1+p_0}.
\end{equation}
Multiplying by $p_1+p_0$ and collecting powers of $p_0$,
\begin{equation}
p_0^2+(p_1+N_D)p_0-Np_1=0 ,
\end{equation}
whose positive root is
\begin{equation}
p_0=\tfrac12\left[-(p_1+N_D)+\sqrt{(p_1+N_D)^2+4Np_1}\right].
\end{equation}
With $N_v=2.509\times10^{19}$~cm$^{-3}$ (hole mass equal to the free-electron mass), $p_1=2.739\times10^{15}$~cm$^{-3}$ and $p_0=2.054\times10^{16}$~cm$^{-3}$. Thus
\begin{equation}
f_0=\frac{2.054\times10^{16}+0.3\times10^{16}}{2\times10^{17}}=0.118 .
\end{equation}
The premise of the belief is correct. The digits belong to the rough parameters chosen: a splitting of 7~meV between the two valence bands gives 12.4\,\%, $E_A=0.19$~eV gives 13.9\,\%, and a density-of-states mass of 2.66 free-electron masses gives 22\,\%. Fermi--Dirac statistics for the holes change $p_0$ by only $-0.015$\,\%.

\section{The depleted layer}

Let the hole quasi-Fermi level be flat through the layer and tied to the anode. Then $p=p_0e^{-u}$, and with $a=p_0/p_1=7.50$,
\begin{equation}
f(u)=\frac{1}{1+ae^{-u}} .
\end{equation}
For $f=0.99$ one needs $ae^{-u}=1/99$, so
\begin{equation}
\phi_{99}=\frac{kT}{q}\ln(99a)=25.85~\mathrm{mV}\times6.61=0.171~\mathrm{V}.
\end{equation}
A fraction of a volt ionizes 99\,\% of the acceptors, in a structure that blocks kilovolts.

To see what this does to the charge, write Poisson's equation. The net negative charge density is $q(N_Af-N_D-p)$, hence
\begin{equation}
\varepsilon\frac{d^2\phi}{dx^2}=q\,(N_Af-N_D-p).
\end{equation}
Multiply by $d\phi/dx$. The left side becomes $\frac{\varepsilon}{2}\,dF^2/dx$. On the right, $q\,d\phi=kT\,du$. Integrating from the surface, where $F=0$ and $u=u_s$,
\begin{equation}
\frac{\varepsilon F^2}{2kT}=\int_{u_s}^{u}\left(N_Af-N_D-p\right)du' .
\end{equation}
Since $f=e^{u}/(e^{u}+a)$, its integral is $\ln(e^u+a)=u+\ln(1+ae^{-u})=u-\ln f$. The integral of $-p_0e^{-u}$ is $+p_0e^{-u}=p$. Therefore
\begin{equation}
\frac{\varepsilon F^2}{2kT}=G(u)-G(u_s),\qquad
G(u)=Nu-N_A\ln f(u)+p(u). \label{G}
\end{equation}

\subsection{Part of the layer still neutral}

If neutral material remains at the surface, $u_s\to0$ and $G(0)=N_A\ln(1/f_0)+p_0$. At the junction $u_j\gg1$, so $f\to1$, $p\to0$ and $G(u_j)=Nu_j$. With $F=Q/\varepsilon$, \eqref{G} reads
\begin{equation}
\frac{Q^2}{2\varepsilon kT}=Nu_j-N_A\ln\frac1{f_0}-p_0 .
\end{equation}
Multiplying by $kT/(qN)$ and solving for $\phi_j=kTu_j/q$,
\begin{equation}
\phi_j=\frac{Q^2}{2\varepsilon qN}
+\frac{kT}{q}\,\frac{N_A\ln(1/f_0)+p_0}{N}. \label{off}
\end{equation}
The first term is the depletion law for full ionization. The fraction $f_0$ enters through a voltage offset and does not multiply the charge. The offset is
\begin{equation}
25.85~\mathrm{mV}\times\frac{2\times2.140+0.205}{1.97}=58.9~\mathrm{mV},
\end{equation}
and a numerical solution of Poisson's equation at $V=1000$~V gives the same 58.9~mV. With full ionization everywhere, $f_0=1$ and $p_0=N$, the offset would be $kT/q$. Incomplete ionization thus costs 33~mV.

The drift region is taken to be thicker than its depleted part, which reaches 33~$\mu$m when the layer is fully depleted and about 40~$\mu$m at the critical field used below. A thinner one would change the voltages, but not the charge of a fully depleted layer. In the drift region the field then falls from $Q/\varepsilon$ to zero over the width $Q/(qN_D)$. The area of this triangle is $Q^2/(2\varepsilon qN_D)$. Adding the first term of \eqref{off}, and using $1/N+1/N_D=N_A/(NN_D)$, one finds, apart from the offset,
\begin{equation}
V=\frac{Q^2N_A}{2\varepsilon qNN_D},\qquad
Q=\sqrt{\frac{2\varepsilon qVNN_D}{N_A}} .
\end{equation}
At 1000~V, $Q=0.916~\mu$C/cm$^2$, already 5.6 times the supposed maximum $Q_{\rm frozen}$. The depleted thickness $Q/(qN)$ is 290~nm, and in it the mean ionized fraction is 97.8\,\%. The shortfall belongs to the edge of the neutral region: 99\,\% ionization is reached 25~nm inside the nominal depletion edge. Except near this edge, the other 210~nm are neutral and still weakly ionized. Low ionization and large blocking charge exist side by side in one layer.

\subsection{The whole layer depleted}

Once the neutral part has gone, the surface potential $\phi_s$ rises. The charge still missing from $qNt$ comes from neutral acceptors and free holes. Per area, the missing number is
\begin{equation}
\Delta=\int_0^t\left[N_A(1-f)+p\right]dx .
\end{equation}
When the surface hole density $p_s=p_0e^{-u_s}$ is far below $p_1$, $1-f\simeq p/p_1$. The net charge density is then nearly $qN$, so $u''=1/L^2$ with
\begin{equation}
L=\sqrt{\frac{\varepsilon kT}{q^2N}}=8.5~\mathrm{nm}.
\end{equation}
With zero surface field, $u=u_s+x^2/(2L^2)$. As $t\gg L$, the upper limit may be moved to infinity, and $\int_0^\infty e^{-x^2/2L^2}dx=L\sqrt{\pi/2}$ gives
\begin{equation}
\Delta\simeq\sqrt{\frac{\pi}{2}}\,L\,p_s\left(1+\frac{N_A}{p_1}\right).
\end{equation}
At $\phi_s=0.207$~V ($u_s=8$) this is $5.44\times10^8$~cm$^{-2}$, and the numerical Poisson solution agrees to 0.1\,\%. Relative to the net dose $Nt=9.85\times10^{12}$~cm$^{-2}$, the loss is $6\times10^{-5}$. It falls by a further factor $e$ for each 26~mV of surface potential.

The nominal depletion voltage follows from $Q=qNt$:
\begin{equation}
V_{\rm dep}=\frac{qN^2t^2}{2\varepsilon N_D}+\frac{qNt^2}{2\varepsilon}
=2926~\mathrm{V}+45~\mathrm{V}=2971~\mathrm{V}.
\end{equation}
The approach to this voltage is gradual. The drift term grows as $Q^2$, so each 1\,\% of missing charge lowers $V$ by about 60~V. The surface potential reaches $kT/q$ about 250~V below $V_{\rm dep}$, with 4\,\% of the charge still missing, and the surface is 99\,\% ionized about 1~V below $V_{\rm dep}$. Frozen ionization would replace $N$ by $p_0$ in the layer, a ratio of 0.104. The two terms would shrink to $0.104^2\times2926\simeq32$~V and $0.104\times45\simeq5$~V: the layer would be exhausted below 40~V.

Above $V_{\rm dep}$ the charge of the slice stays at $qNt$ and the layer floats up in potential. At $V=3000$~V the surface stands at 29.4~V, the excess over $V_{\rm dep}$. With $V$, the doping and the thickness held fixed, the solutions are:
\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $E_A$ (eV) & $f_0$ (\%) & $Q$ ($\mu$C/cm$^2$)\\
233 & 0.20 & 4.0 & 1.578\\
300 & 0.20 & 11.8 & 1.578\\
448 & 0.20 & 43.4 & 1.578\\
300 & 0.22 & 8.4 & 1.578
\end{tabular}
\end{center}
The ionized fraction $f_0$ in neutral material changes elevenfold over the temperature range, while the blocking charge does not change to the digits shown.

A count of holes explains this. To deplete a volume, one removes the free holes $p_0$ and the bound holes $N_A(1-f_0)$. By neutrality,
\begin{equation}
p_0+N_A(1-f_0)=N_A-N_D=N .
\end{equation}
Of the 1.578~$\mu$C/cm$^2$ drained from the layer, 0.165 was mobile beforehand and 1.414 was bound to acceptors. The belief counts the first part and forgets the second.

\section{Where the argument stops}

\textbf{Time.} With $p$ held constant after a change, the rate equation is linear in $f$ and has the solution
\begin{equation}
f(t')=f_\infty+(f_i-f_\infty)e^{-c(p_1+p)t'},\qquad f_\infty=\frac{p_1}{p_1+p},
\end{equation}
where $f_i$ is the initial fraction. For $p\to0$ the time constant is $1/(cp_1)$. Taking $c$ as capture cross-section times mean thermal speed, with a rough cross-section of $10^{-14}$~cm$^2$, it is 3.4~ns at 300~K and 52~ns at 233~K in the limit of low field. It scales inversely with the cross-section, which is poorly known, and a strong field shortens it by helping the holes to escape. This time governs only the local release. In a real termination the holes must also flow sideways to the anode, through a sheet whose conductance is set by $p_0$. For a width of 200~$\mu$m and a rough mobility of 70~cm$^2$/(V\,s), a resistance--capacitance estimate gives about 70~ns to reach 99\,\% of the final charge at 1000~V and several hundred nanoseconds near $V_{\rm dep}$ at 300~K, and about four times longer at 233~K with the same mobility. A bias is static only when held much longer than both times, so weak ionization does slow the settling. The frozen charge is a fair first estimate only where the free holes leave faster than the bound ones are emitted. At 300~K this fails across such a width, since the transit takes 4~ns even at $5\times10^6$~cm/s. The belief can at most describe a transient and fails for steady blocking.

\textbf{Leakage.} At 29~V of surface potential, $p_0e^{-u}$ is negligibly small, and the actual holes are those of the leakage current. Suppose a generous 1~mA/cm$^2$ is gathered over 200~$\mu$m of termination and flows sideways through the 0.5~$\mu$m layer. The current density there is 400 times larger, 0.4~A/cm$^2$. The hole speed depends on the sideways field. With 29~V along 200~$\mu$m this field averages 1.5~kV/cm, and a rough mobility of 70~cm$^2$/(V\,s) gives a speed of $10^5$~cm/s. The hole density, averaged over the thickness, is then $2.5\times10^{13}$~cm$^{-3}$. Spread evenly, these holes would keep 0.9\,\% of the acceptors neutral. With a kilovolt or more along the termination the speed could reach $5\times10^6$~cm/s, and the share would fall to 0.018\,\%. In fact they gather near the surface, where the potential is lowest. This does not raise the total, because the neutral share $p/(p_1+p)$ grows ever more slowly with $p$: an uneven distribution neutralizes no more acceptors than an even one. To neutralize half of all acceptors, the mean hole density would therefore have to be at least $p_1$. Even at the lower speed this takes a gathered leakage of about 0.1~A/cm$^2$ or more, a hundred times the generous value assumed here. These figures hold at 300~K. At 233~K, $p_1$ is only $2.0\times10^{14}$~cm$^{-3}$: the same leakage and speed would keep about 11\,\% of the acceptors neutral, and half would need only about 8~mA/cm$^2$, so the margin then rests on the actual leakage being small.

\textbf{High field.} A field helps the hole to escape. Its energy near the ionized acceptor is $-q^2/(4\pi\varepsilon r)-qFr$ along the easy direction. The maximum lies at $r^2=q/(4\pi\varepsilon F)$, where both terms are equal, and is lowered by $q\sqrt{qF/(\pi\varepsilon)}$. At the peak field of 1.78~MV/cm this is 0.32~eV, more than $E_A$. The point-charge estimate is crude at that strength, but it points towards more ionization. Tunnelling across the gap $E_g$ is suppressed by the exponent $2\int\kappa\,dx$ with $\hbar\kappa=\sqrt{2m(E_g-qFx)}$, which integrates to $4\sqrt{2m}\,E_g^{3/2}/(3\hbar qF)$. For a rough mass of 0.3 free-electron masses and a gap of 3.26~eV it is 124, so this current is negligible.

\section{Consequences for the dose}

Suppose a designer accepts the belief, takes the ratio $p_0/N$ of supposed blocking charge to net dose as fixed, and raises the net dose by the factor $N/p_0=9.6$ to make up for it. By Gauss's law the field at full depletion rises from 1.78 to 17.1~MV/cm. The critical field, meaning the peak field at avalanche breakdown, is roughly 2.2~MV/cm for this drift doping. When the junction reaches it, at $V\simeq4460$~V in this slice, the depleted share of the layer is
\begin{equation}
\frac{2.2}{17.1}\simeq0.13 .
\end{equation}
The other 87\,\% stays neutral, at the potential of the anode. Such a layer lengthens the anode instead of grading the potential, and one expects the field to crowd at its outer edge. The slice does not calculate that crowding. Within its assumptions, a layer meant to deplete before avalanche needs $qNt<\varepsilon F_{\rm crit}$, with $N$ the net density of \emph{active} acceptors and no factor $f_0$.

For the assumed critical field this bound is $1.2\times10^{13}$~cm$^{-2}$. The example's $9.85\times10^{12}$~cm$^{-2}$ lies below it, and its peak field is 81\,\% of the critical one. Real layers depart from the model in ways that do move the charge. Aluminium that the anneal leaves off lattice sites is not an active acceptor and never contributes; this incomplete \emph{activation} must be kept apart from incomplete ionization. Compensation of 10\,\% of $N_A$ removes 0.16~$\mu$C/cm$^2$, a tenth of the blocking charge. Positive oxide charge of $10^{12}$~cm$^{-2}$ offsets the same amount, since that many acceptors then end field lines from the oxide instead of the drift region. Implanted profiles are also graded, which replaces $Nt$ by the integral of $N$ over depth. The breakdown voltage of an actual edge needs a two-dimensional field calculation, but the charge to enter there for depleted material is that of the nearly fully ionized active acceptors, less the donors. The values used here are collected in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Inputs (rough typical): T = 300 K, relative permittivity = 10.0
Active acceptor density: 2e+17 cm^-3
Donor density, layer and drift region: 3e+15 cm^-3
Layer thickness: 500 nm
Acceptor energy: 0.2 eV
Hole density-of-states mass: 1 m0
Thermal voltage kT/q: 25.85 mV
Valence-band density Nv: 2.509e+19 cm^-3
Half-ionization hole density p1: 2.739e+15 cm^-3
Neutral hole density p0: 2.054e+16 cm^-3
Neutral ionized fraction f0: 11.77 %
Band bending for 99 % ionization: 0.1709 V
Net acceptor dose: 9.85e+12 cm^-2
Full net charge: 1.578 uC/cm2
Frozen-ionization charge q*p0*t: 0.1645 uC/cm2
Length L: 8.516 nm
Partly depleted layer, V = 1000 V:
  charge: 0.9156 uC/cm2
  depleted thickness Q/(q*net): 290.1 nm
  mean ionized fraction there: 97.84 %
  99 % point inside nominal edge by: 25.07 nm
  voltage offset, Poisson solution: 58.85 mV
  voltage offset, formula: 58.85 mV
Just depleted layer, surface potential 0.207 V:
  missing sheet density, Poisson: 5.438e+08 cm^-2
  missing sheet density, formula: 5.442e+08 cm^-2
Depletion voltage, layer part: 44.56 V
Depletion voltage, drift part: 2926.1 V
Depletion voltage, total: 2970.6 V
Fully depleted layer, V = 3000 V:
  233 K, EA 0.20 eV: f0 3.96 %, Q 1.5781 uC/cm2, surface 29.38 V
  300 K, EA 0.20 eV: f0 11.77 %, Q 1.5781 uC/cm2, surface 29.38 V
  448 K, EA 0.20 eV: f0 43.43 %, Q 1.5781 uC/cm2, surface 29.38 V
  300 K, EA 0.22 eV: f0 8.40 %, Q 1.5781 uC/cm2, surface 29.38 V
Peak field at full depletion: 1.782 MV/cm
Critical field (rough): 2.2 MV/cm
Drift depletion width: 32.83 um
Overdose factor net/p0: 9.592
  field needed to deplete it: 17.1 MV/cm
  V at critical field: 4458 V
  depleted share at that V: 12.86 %
Emission time, cross-section 1e-14 cm2 (rough): 3.39 ns at 300 K, 52 ns at 233 K
Built-in potential (rough): 2.85 V
Hole degeneracy shift of p0: -0.015 %
Leakage 1 mA/cm2 gathered over 200 um, hole speed 5e+06 cm/s:
  neutral acceptor share it causes: 0.018 %
log10 electron/hole emission ratio: -47
Barrier lowering at peak field: 0.32 eV
Interband tunnelling exponent, mass 0.3 m0: 124
Charge lost if 10 % of NA compensated: 0.1602 uC/cm2
Oxide charge of 1e12 cm^-2: 0.1602 uC/cm2
\end{verbatim}
